# A wrong attempt: keeping a negative contact value in the Yukawa MSA

**The attempt on this page is wrong.** It seeks the pair distribution $g=1+h$ of hard spheres of diameter $\sigma$ at packing fraction $\eta=0.45$.

## Working equations

Lengths are in units of a core diameter $d$, with core packing fraction $\phi=\eta(d/\sigma)^3$. The mean spherical approximation (MSA) sets $g=0$ for $r<1$. For $r>1$ it sets the direct correlation function to $c=-\beta u=Ke^{-z(r-1)}/r$, where $u$ is the tail potential and $\beta=1/k_BT$; $K<0$ means repulsion. The generalised MSA (GMSA) fits the tail instead.

For a homogeneous fluid with finite structure factor $S(k)$, Baxter's factorisation of the Ornstein–Zernike equation reads

$$rc(r)=-Q'(r)+12\phi\int_r^\infty Q'(t)Q(t-r)\,dt,$$

$$rh(r)=-Q'(r)+12\phi\int_0^\infty (r-t)h(|r-t|)Q(t)\,dt.$$

Define $q(s)=1-12\phi\int_0^\infty e^{-sr}Q\,dr$, so that $S(0)=q(0)^{-2}$, and $G(s)=\int_1^\infty e^{-sr}rg\,dr$. With $\Theta$ the unit step, insert

$$Q=De^{-zr}+\Theta(1-r)\left[\tfrac a2(r^2-1)+b(r-1)+C(e^{-zr}-e^{-z})\right].$$

The $h$ equation inside the core and the $c$ equation outside give

$$a=q(0),\quad b=12\phi\int_0^\infty rQ\,dr,\quad z(C+D)=12\phi DG(z),\quad Ke^z=zDq(z).\tag{1}$$

Outside, the $h$ equation becomes

$$rg(r)=ar+b-zCe^{-zr}+12\phi\int_1^r tg(t)Q(r-t)\,dt,\tag{2}$$

so $g(1^+)=a+b-zCe^{-z}$ and, by Laplace transformation,

$$G(z)q(z)=e^{-z}\left[\frac{a(1+z)}{z^2}+\frac bz-\frac C2e^{-z}\right].\tag{3}$$

By (1), $a$ and $b$ are linear in $C$ and $D$, the product $CD$ is quadratic in $D$, and $G(z)q(z)=(C+D)Ke^z/(12\phi D^2)$. Multiplying (3) by $D^3$ therefore leaves a quartic in $D$. Take the branch on which both $C$ and $D$ vanish with $K$. The tail energy per particle is

$$\beta U/N=12\phi\int_1^\infty r^2g\,\beta u\,dr=-12\phi Ke^zG(z).$$

## The attempt (wrong)

1. Model the spheres as dilute cores with an assumed $d=0.5\,\sigma$, so $\phi=0.05625$, plus a repulsive tail with an assumed $z=2$.
2. Fit $K$ to the Carnahan–Starling value $S(0)=(1-\eta)^4/(1+4\eta+4\eta^2-4\eta^3+\eta^4)=0.0278$. This gives $K=-24.9$.
3. Accept the resulting $g(1^+)=-8.42$ and leave the core unscaled.
4. Integrate (2) out to $r=\sigma/d$ and report $g=1.49$ as the hard-sphere contact value.

## The symptom

A ratio of densities such as $g$ cannot be negative. The same solution also gives $\beta U/N=-1.21$, a negative energy from a positive potential.

## The faulty line

Step 3 is at fault. The closure enforces $g=0$ inside the core but leaves the sign of $g$ free outside. As $\phi\to0$, $h\to c$ and $g(1^+)\to1+K$, which is negative for $K<-1$. Here the tail stands in for the exclusion between $d$ and $\sigma$, and drives $g$ below zero where it should vanish.

## The mended derivation

Rescale the core at fixed number density until it covers the excluded range: $d=\sigma$, hence $\phi=\eta$. Then refit both tail parameters to the Carnahan–Starling conditions

$$a=S(0)^{-1/2}=5.99,\qquad g(1^+)=\frac{1-\eta/2}{(1-\eta)^3}=4.66.$$

At given $z$, these and the first two relations of (1) fix $b$, $C$ and $D$ linearly. The third relation, with $G$ from (3), fixes $z$, and the fourth gives $K$:

$$z=23.8,\qquad K=0.909.$$

The fitted $K$ is now positive. This is Waisman's consistent GMSA structure: its virial pressure and its compressibility both follow the Carnahan–Starling equation of state.

## Size of the error

With $p$ the pressure and $\rho$ the number density:

| Quantity | Wrong | Mended |
|---|---|---|
| $g$ just outside distance $\sigma$ | 1.49 | 4.66 |
| $\beta p/\rho=1+4\eta g$ | 3.68 | 9.38 |

For the assumed $d$ and $z$, the contact value is 68% too low and the virial pressure 61% too low, although both solutions share the same $S(0)$.